# Bulk plasmon peak of the loss function: limits and scaling for a model indium tin oxide in the near infrared

## Statement

Fields vary as $e^{-i\omega t}$, and $\varepsilon=\varepsilon_1+i\varepsilon_2$ is the relative permittivity of an isotropic medium at long wavelength, with $\varepsilon_2>0$ for $\omega>0$. The loss function is

$$L(\omega)=\mathrm{Im}\left(-\frac1\varepsilon\right)=\frac{\varepsilon_2}{\varepsilon_1^2+\varepsilon_2^2}.$$

**Peak at a zero of $\varepsilon_1$.** Let $\varepsilon_1(\omega_0)=0$ with slope $\varepsilon_1'=d\varepsilon_1/d\omega>0$ at $\omega_0$. Where $\varepsilon_1$ is linear and $\varepsilon_2$ constant across the peak, $L$ is a Lorentzian centred at $\omega_0$, with half width at half maximum $\varepsilon_2/\varepsilon_1'$ and area $\pi/\varepsilon_1'$.

**Drude carriers on a constant background.** For carrier density $n$, mass $m$, damping rate $\gamma$ and background $\varepsilon_\infty$,

$$\varepsilon=\varepsilon_\infty-\frac{\omega_p^2}{\omega^2+i\gamma\omega},\qquad \omega_p^2=\frac{ne^2}{\varepsilon_0 m},\qquad \Omega=\frac{\omega_p}{\sqrt{\varepsilon_\infty}} .$$

The zero lies at $\omega_0=\sqrt{\Omega^2-\gamma^2}$ and exists for $\gamma<\Omega$. To leading order in $\gamma/\Omega$ the peak sits at $\Omega$, its full width at half maximum is $\gamma$, and its area is $\pi\Omega/(2\varepsilon_\infty)$.

**Interband transitions above the plasmon.** A background that rises with frequency lowers $\omega_0$ and reduces the area of the peak, compared with a constant background of the same low-frequency value.

## Dimensional analysis

The Drude model contains two rates, $\Omega$ and $\gamma$, and one pure number, $\varepsilon_\infty$. With $x=\omega/\Omega$ and $g=\gamma/\Omega$ the loss function takes the scaled form

$$\varepsilon_\infty L=\Phi(x,g)=\frac{g\,x}{(x^2-1)^2+g^2x^2}.$$

Density and mass enter through $\Omega\propto (n/m\varepsilon_\infty)^{1/2}$, so $g\propto\gamma\,(m\varepsilon_\infty/n)^{1/2}$.

An interband line at $\omega_b$ adds two groups, $r=\Omega/\omega_b$ and the fraction $s$ of the low-frequency background that the line supplies, $0<s<1$:

$$\varepsilon_b(\omega)=\varepsilon_\infty\left[1-s+\frac{s}{1-\omega^2/\omega_b^2}\right].$$

Here $\varepsilon_b(0)=\varepsilon_\infty$, and the edge is represented by a single undamped line.

## Regimes

### Damping, with constant background

| Quantity | $g\ll1$ | $g\gg1$ |
|---|---|---|
| Zero of $\varepsilon_1$ | $\Omega(1-g^2/2)$ | none |
| Maximum of $L$ at | $\Omega(1-g^2/8)$ | $(\Omega^2/\gamma)(1+1/g^2)$ |
| Height, $\varepsilon_\infty L_{\max}$ | $(1/g)(1+g^2/16)$ | $\tfrac12(1+1/g^2)$ |
| Full width at half maximum | $\gamma(1-g^2/16)$ | $2\sqrt3\,(\Omega^2/\gamma)(1+1/g^2)$ |
| Area, $(\varepsilon_\infty/\Omega)\int_0^\infty L\,d\omega$ | $\pi/2-g/2$ | $(2/g)\left[\ln g+(2\ln g-1)/g^2\right]$ |

At small $g$ the peak frequency scales as $n^{1/2}$. At large $g$ it scales as $n$, because $\Omega^2/\gamma=\sigma_{dc}/(\varepsilon_0\varepsilon_\infty)$ with the Drude conductivity $\sigma_{dc}=ne^2/(m\gamma)$: the maximum then marks dielectric relaxation.

The crossovers are as follows.

- At $g=1$ the zero of $\varepsilon_1$ disappears. The leading laws for the peak position also meet there.
- At $g=$ 1.86 the leading laws for the width meet.
- At $g=2$ the leading laws for the height meet, and the complex zeros of $\varepsilon$ become purely imaginary.

A maximum of $L$ exists for every $g>0$, so for $g\ge1$ there is a loss peak without a zero of $\varepsilon_1$.

### Interband line, to leading order in $\gamma$

| Quantity | $r\ll1$ | $r\gg1$ |
|---|---|---|
| Lower zero $\omega_0$ | $\Omega(1-sr^2/2)$ | $\omega_b\left(1-s/(2r^2)\right)$ |
| Area divided by $\pi\Omega/(2\varepsilon_\infty)$ | $1-\tfrac52sr^2$ | $(s/r^5)\left[1+(2-\tfrac92s)/r^2\right]$ |
| Full width divided by $\gamma$ | $1-sr^2$ | $(s/r^2)\left[1+(2-3s)/r^2\right]$ |

The leading laws for $\omega_0$ meet at $r=1$, where $\omega_0=\Omega/\sqrt{1+\sqrt s}$.

## Numbers for the model oxide

The model indium tin oxide has these assumed parameters: $n=$ 10²¹ cm⁻³, $m=$ 0.35 electron masses, $\varepsilon_\infty=$ 4 and $\hbar\gamma=$ 0.12 eV. Mass, background and damping are held fixed when the density changes.

They give $\hbar\omega_p=$ 1.98 eV and $\hbar\Omega=$ 0.992 eV, a vacuum wavelength of 1249 nm, and $g=$ 0.121. Three further results follow.

- The maximum of $L$ lies 1.81 meV below $\hbar\Omega$, and the zero of $\varepsilon_1$ lies 7.28 meV below it.
- The full width of $L$ is 119.89 meV. The estimate $2\varepsilon_2/\varepsilon_1'$ at the zero gives 121.78 meV.
- The area of $L$ is smaller than $\pi\Omega/(2\varepsilon_\infty)$ by 3.68 %.

Lower densities carry the same model through the crossovers:

| $n$ (cm⁻³) | $\hbar\Omega$ (eV) | $g$ | Zero of $\varepsilon_1$ (eV) | Maximum of $L$ (eV) | $\varepsilon_\infty L_{\max}$ |
|---|---|---|---|---|---|
| 10¹⁸ | 0.0314 | 3.82 | none | 0.00875 | 0.536 |
| 10¹⁹ | 0.0992 | 1.21 | none | 0.0815 | 0.909 |
| 10²⁰ | 0.314 | 0.382 | 0.290 | 0.308 | 2.64 |
| 10²¹ | 0.992 | 0.121 | 0.985 | 0.991 | 8.28 |

The zero of $\varepsilon_1$ disappears at $n=\varepsilon_0\varepsilon_\infty m\gamma^2/e^2=$ 1.46 × 10¹⁹ cm⁻³. The complex zeros become imaginary at a quarter of this density.

For the interband line take the assumed values $\hbar\omega_b=$ 5 eV and $s=$ 0.5, so that $r=$ 0.198. To leading order in $\gamma$, the line lowers $\hbar\omega_0$ by 9.82 meV, reduces the area by 4.89 % and narrows the peak by 2.01 %. The crossover $r=1$ would need $n=$ 2.54 × 10²² cm⁻³.

## Proofs

**1. Lorentzian.** Insert $\varepsilon_1=\varepsilon_1'(\omega-\omega_0)$ and constant $\varepsilon_2$ into $L$:

$$L=\frac{1}{\varepsilon_1'}\,\frac{\Delta}{(\omega-\omega_0)^2+\Delta^2},\qquad \Delta=\frac{\varepsilon_2}{\varepsilon_1'} .$$

The second factor has half width $\Delta$ and integrates to $\pi$ over all detunings.

**2. Drude zero.** Separating real and imaginary parts gives

$$\varepsilon_1=\varepsilon_\infty\left(1-\frac{\Omega^2}{\omega^2+\gamma^2}\right),\qquad \varepsilon_2=\frac{\varepsilon_\infty\Omega^2\gamma}{\omega(\omega^2+\gamma^2)} .$$

Hence $\omega_0^2=\Omega^2-\gamma^2$. At this point $\varepsilon_2=\varepsilon_\infty\gamma/\omega_0$ and $\varepsilon_1'=2\varepsilon_\infty\omega_0/\Omega^2$, so

$$\frac{2\varepsilon_2}{\varepsilon_1'}=\frac{\gamma\,\Omega^2}{\omega_0^2}=\frac{\gamma}{1-g^2},\qquad \frac{\pi}{\varepsilon_1'}=\frac{\pi\Omega^2}{2\varepsilon_\infty\omega_0}.$$

For $g\to0$ these become $\gamma$ and $\pi\Omega/(2\varepsilon_\infty)$.

**3. Scaled form and complex zeros.** Since

$$\frac{\varepsilon_\infty}{\varepsilon}=1+\frac{1}{x^2-1+igx},$$

the negative imaginary part is $\Phi$. The zeros of $\varepsilon$ obey $x^2+igx-1=0$, so $x=-ig/2\pm\sqrt{1-g^2/4}$, which is imaginary for $g\ge2$.

**4. Position of the maximum.** Setting $\partial\Phi/\partial x=0$ gives $3u^2+(g^2-2)u-1=0$ for $u=x^2$. The product of its roots is negative, so there is one positive root:

$$x_{\max}^2=\frac{2-g^2+\sqrt{16-4g^2+g^4}}{6}.$$

Since $\Phi$ is positive for $x>0$ and vanishes at $x=0$ and $x\to\infty$, this point is the maximum.

**5. Small $g$.** With $y=x-1/x=gt$,

$$\Phi=\frac1x\,\frac{g}{y^2+g^2},\qquad \ln x=\operatorname{arsinh}\frac{gt}{2}=\frac{gt}{2}+O(g^3),$$

and therefore $\ln(g\Phi)=-gt/2-\ln(1+t^2)+O(g^3)$. The maximum is at $t=-g/4$ to leading order, where $x=1-g^2/8$ and $\ln(g\Phi)=g^2/16$. The half-maximum condition $gt/2+\ln(1+t^2)=\ln2-g^2/16$ has the solutions

$$t_\pm=\pm1-\frac g2\pm\frac{3g^2}{16}+O(g^3).$$

Using $x=1+gt/2+g^2t^2/8+O(g^4)$, the width is

$$x_+-x_-=g+\frac{3g^3}{16}-\frac{g^3}{4}+O(g^4)=g\left(1-\frac{g^2}{16}\right)+O(g^4).$$

The weighted function $\omega L$ needs no expansion. Since $x\Phi=g/(y^2+g^2)$, it peaks at $\omega=\Omega$ and falls to half at $y=\pm g$, that is at $x=\sqrt{1+g^2/4}\pm g/2$. Its full width is $\gamma$ for every $g$.

**6. Large $g$.** With $x=\tau/g$ and $\tau$ fixed,

$$\Phi=\frac{\tau}{(1-\tau^2/g^2)^2+\tau^2}=\frac{\tau}{1+k\tau^2}+O(g^{-4}),\qquad k=1-\frac{2}{g^2}.$$

The maximum is at $\tau=k^{-1/2}$ with height $\tfrac12k^{-1/2}$, and the half-maximum points are $\tau=(2\pm\sqrt3)k^{-1/2}$. Expanding $k^{-1/2}=1+1/g^2+O(g^{-4})$ gives the tabulated corrections.

**7. Area and first moment.** With $u=x^2$,

$$\int_0^\infty\Phi\,dx=\frac g2\int_0^\infty\frac{du}{(u-1)^2+g^2u}.$$

For $g=2\sin\theta<2$ the denominator is $(u-\cos2\theta)^2+\sin^22\theta$. For $g=2\cosh\eta>2$ it is $(u+e^{2\eta})(u+e^{-2\eta})$. Elementary integration yields

$$\int_0^\infty\Phi\,dx=\frac{\arccos(g/2)}{\sqrt{1-g^2/4}}\quad(g<2),\qquad \frac{\operatorname{arcosh}(g/2)}{\sqrt{g^2/4-1}}\quad(g>2).$$

Expansion at small and large $g$ gives the last row of the damping table.

For the first moment, the substitution $x\to1/x$ shows that $\int_0^\infty x\Phi\,dx$ equals the same integral with $dx$ replaced by $dx/x^2$. Half their sum is $\tfrac12\int_{-\infty}^{\infty}g\,dy/(y^2+g^2)=\pi/2$. Thus $\int_0^\infty\omega L\,d\omega=\pi\Omega^2/(2\varepsilon_\infty)$, independent of damping.

**8. Interband line.** At $\gamma\to0$ the zeros satisfy

$$1-s+\frac{s}{1-r^2x^2}-\frac1{x^2}=0 .$$

Clearing denominators leaves a quadratic in $v=x^2$, whose lower root is

$$v=\frac{2}{1+r^2+\sqrt{(1-r^2)^2+4sr^2}} .$$

The denominator exceeds $1+r^2+|1-r^2|$, which is twice the larger of 1 and $r^2$. Hence $\omega_0$ lies below both $\Omega$ and $\omega_b$. The root obeys $r^2v(r)=v(1/r)$, so the expansion $v=1-sr^2+O(r^4)$ also supplies the large-$r$ law.

The scaled slope at the zero is

$$\frac{\Omega\,\varepsilon_1'}{\varepsilon_\infty}=\frac{2}{v^{3/2}}+\frac{2sr^2v^{1/2}}{(1-r^2v)^2}.$$

Because $v<1$ and the second term is positive, the slope exceeds 2, its value for a constant background. The area $\pi/\varepsilon_1'$ is therefore reduced for every $r>0$. Let $Z$ be 2 divided by this slope, which is the area ratio in the table. To first order in $\gamma$, $\varepsilon_2=\varepsilon_\infty g/v^{3/2}$, so the full width is $2\varepsilon_2/\varepsilon_1'=\gamma Z/v^{3/2}$.

Small $r$ gives $Z=1-\tfrac52sr^2$ and width $\gamma(1-sr^2)$. For large $r$, $1-r^2v=(s/r^2)\left[1+(1-2s)/r^2\right]$ to the order needed, and insertion into the slope gives the remaining entries.